# Van Vleck-Weisskopf absorption compared with the Debye, Lorentz and Gross forms: a numerical check

```python
"""Collision-broadened response of a dipole with one resonance.

Result under test (Van Vleck-Weisskopf, VVW):
    alpha(w)/alpha_s = (w0^2 + g*s)/(w0^2 + s^2),   s = g - i*w
for collisions that restore the Boltzmann state of the full Hamiltonian,
field included; it becomes g/(g - i*w) (Debye) at w0 = 0.
Symbols: w field angular frequency, w0 resonance, g collision rate,
alpha_s static polarizability, field E0*cos(w*t), time factor exp(-i*w*t).
Lorentz: collisions restore the field-free state.
Gross: collisions at rate 2g thermalize velocity and keep position.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar


def vvw(w, w0, g):
    s = g - 1j * w
    return (w0**2 + g * s) / (w0**2 + s**2)


def lorentz(w, w0, g):
    s = g - 1j * w
    return w0**2 / (w0**2 + s**2)


def gross(w, w0, g):
    return w0**2 / (w0**2 - w**2 - 2j * g * w)


def debye(w, g):
    return 1 / (1 - 1j * w / g)


# ---- Individual classical oscillators followed through random collisions
rng = np.random.default_rng(12345)


def simulate(rule, w, w0, g, quarter, count=60000, kT=0.05):
    """Mean position and its standard error, in units of force/w0^2 (m = 1)."""
    rate = 2 * g if rule == "gross" else g
    t_end = (2 * np.pi * 4 + quarter * np.pi / 2) / w
    amp = 1 / (w0**2 - w**2)
    sig_v, sig_x = np.sqrt(kT), np.sqrt(kT) / w0
    t = np.zeros(count)
    x = sig_x * rng.standard_normal(count)
    v = sig_v * rng.standard_normal(count)
    while np.any(t < t_end):
        t_hit = t + rng.exponential(1 / rate, count)
        t_new = np.minimum(t_hit, t_end)
        dx = x - amp * np.cos(w * t)
        dv = v + amp * w * np.sin(w * t)
        c, sn = np.cos(w0 * (t_new - t)), np.sin(w0 * (t_new - t))
        x = dx * c + dv * sn / w0 + amp * np.cos(w * t_new)
        v = dv * c - dx * w0 * sn - amp * w * np.sin(w * t_new)
        hit = t_hit < t_end
        v = np.where(hit, sig_v * rng.standard_normal(count), v)
        if rule != "gross":
            centre = np.cos(w * t_new) / w0**2 if rule == "vvw" else 0.0
            fresh = centre + sig_x * rng.standard_normal(count)
            x = np.where(hit, fresh, x)
        t = t_new
    return w0**2 * x.mean(), w0**2 * x.std() / np.sqrt(count)


sim_w, sim_w0, sim_g = 0.7, 1.0, 0.4
sim_rows = []
for rule, law in (("vvw", vvw), ("lorentz", lorentz), ("gross", gross)):
    expected = law(sim_w, sim_w0, sim_g)
    real_part, err_r = simulate(rule, sim_w, sim_w0, sim_g, 0)
    imag_part, err_i = simulate(rule, sim_w, sim_w0, sim_g, 1)
    # five standard errors of the random sample
    assert abs(real_part - expected.real) < 5 * err_r
    assert abs(imag_part - expected.imag) < 5 * err_i
    sim_rows.append((rule, imag_part, err_i, expected.imag))

# ---- Two-level density matrix, hbar = 1, dipole matrix element 1
SX = np.array([[0, 1], [1, 0]], complex)
SZ = np.diag([1.0, -1.0]).astype(complex)
q_w0, q_kT, q_E0, q_w, q_g = 1.0, 0.7, 0.003, 0.8, 0.4
q_static = 2 / q_w0 * np.tanh(q_w0 / (2 * q_kT))


def field(t):
    return q_E0 * np.cos(q_w * t)


def hamiltonian(E, w0=q_w0):
    return 0.5 * w0 * SZ - E * SX


def boltzmann(H, kT=q_kT):
    e, U = np.linalg.eigh(H)
    p = np.exp(-(e - e.min()) / kT)
    return (U * (p / p.sum())) @ U.conj().T


FREE = boltzmann(hamiltonian(0.0))


def target(t, full):
    return boltzmann(hamiltonian(field(t))) if full else FREE


def rho_rate(t, rho, g, full):
    H = hamiltonian(field(t))
    out = -1j * (H @ rho - rho @ H)
    return out - g * (rho - target(t, full)) if g else out


def rk4(t, rho, h, g, full):
    k1 = rho_rate(t, rho, g, full)
    k2 = rho_rate(t + h / 2, rho + h / 2 * k1, g, full)
    k3 = rho_rate(t + h / 2, rho + h / 2 * k2, g, full)
    k4 = rho_rate(t + h, rho + h * k3, g, full)
    return rho + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)


per_cycle = 200
h = 2 * np.pi / q_w / per_cycle
for full, law in ((True, vvw), (False, lorentz)):
    rho, alpha, heat = FREE.copy(), 0, 0
    for n in range(7 * per_cycle):
        t = n * h
        if n >= 6 * per_cycle:
            dip = np.trace(SX @ rho).real
            alpha += 2 * dip * np.exp(1j * q_w * t) / (q_E0 * per_cycle)
            excess = rho - target(t, full)
            power = np.trace(hamiltonian(field(t)) @ excess).real
            heat += q_g * power / per_cycle
        rho = rk4(t, rho, h, q_g, full)
    # remaining difference is the nonlinear response, of order E0^2
    assert abs(alpha / q_static - law(q_w, q_w0, q_g)) < 1e-4
    work = 0.5 * q_w * q_static * law(q_w, q_w0, q_g).imag * q_E0**2
    assert abs(heat / work - 1) < 1e-3

# Mean dipole at a fixed time since the last collision
t_now, age, steps = 5.3, 3.7, 400
for full in (True, False):
    rho = target(t_now - age, full)
    for n in range(steps):
        rho = rk4(t_now - age + n * age / steps, rho, age / steps, 0, full)
    dip = np.trace(SX @ rho).real
    if full:
        lag = quad(lambda u: -np.cos(q_w0 * u) * q_w * q_E0
                   * np.sin(q_w * (t_now - u)), 0, age)[0]
        formula = q_static * (field(t_now) - lag)
    else:
        formula = q_static * q_w0 * quad(
            lambda u: np.sin(q_w0 * u) * field(t_now - u), 0, age)[0]
    assert abs(dip - formula) < 1e-4 * q_static * q_E0

# ---- Static polarizability of randomly oriented two-level dipoles
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(24)


def oriented_static(w0, kT, E=1e-3):
    top = bottom = 0.0
    for c, wt in zip(cos_nodes, cos_weights):
        e, U = np.linalg.eigh(hamiltonian(E * c, w0))
        p = np.exp(-e / kT)
        dip = np.einsum("ik,ij,jk->k", U.conj(), SX, U).real
        top += wt * c * np.sum(p * dip)
        bottom += wt * p.sum()
    return top / bottom / E


assert abs(oriented_static(1.0, 0.7) / (q_static / 3) - 1) < 1e-5
assert abs(oriented_static(1e-5, 0.7) * 3 * 0.7 - 1) < 1e-5

# ---- Debye response from classical dipoles redrawn at each collision
ages, age_weights = np.polynomial.laguerre.laggauss(60)


def langevin_mean(y):
    boltz = np.exp(np.outer(y, cos_nodes))
    return boltz @ (cos_weights * cos_nodes) / (boltz @ cos_weights)


w_rel, y0 = 1.5, 0.003
in_phase = age_weights @ langevin_mean(y0 * np.cos(-w_rel * ages))
out_phase = age_weights @ langevin_mean(
    y0 * np.cos(np.pi / 2 - w_rel * ages))
direct = 3 * (in_phase + 1j * out_phase) / y0
assert abs(direct - debye(w_rel, 1.0)) < 1e-5
assert abs(direct - vvw(w_rel, 1e-4, 1.0)) < 1e-5
assert abs(lorentz(w_rel, 1e-4, 1.0)) < 1e-7
assert abs(gross(w_rel, 1e-4, 1.0)) < 1e-7
g_big = 500.0
slow_w = 1.5 / (2 * g_big)
assert abs(gross(slow_w, 1.0, g_big) - 1 / (1 - 1.5j)) < 1e-5

# ---- Two-resonance forms, ratios, wings
grid = np.linspace(0.01, 6, 500)
for g in (0.05, 0.4, 2.0):
    near = g / ((grid - 1)**2 + g**2)
    far = g / ((grid + 1)**2 + g**2)
    V, L = vvw(grid, 1, g).imag, lorentz(grid, 1, g).imag
    assert np.allclose(V, grid / 2 * (near + far), rtol=1e-10)
    assert np.allclose(L, (near - far) / 2, rtol=1e-9)
    assert np.allclose(V / L, (grid**2 + 1 + g**2) / 2, rtol=1e-9)
    low = vvw(1e-5, 1, g).imag / gross(1e-5, 1, g).imag
    assert abs(low * 2 * (1 + g**2) - 1) < 1e-6
    assert abs(1e4 * vvw(1e4, 1, g).imag / g - 1) < 1e-6
narrow = [f(1.001, 1.0, 0.001).imag for f in (vvw, lorentz, gross)]
assert max(narrow) / min(narrow) < 1.01
assert abs(narrow[2] / gross(1.0, 1.0, 0.001).imag - 0.5) < 0.005

# ---- Dispersion and oscillator-strength integrals
for law in (vvw, lorentz, gross):
    static = 2 / np.pi * quad(
        lambda w: law(w, 1, 0.25).imag / w, 0, np.inf, limit=300)[0]
    assert abs(static - law(0.0, 1, 0.25).real) < 1e-6
    if law is not vvw:
        strength = quad(lambda w: w * law(w, 1, 0.25).imag,
                        0, np.inf, limit=300)[0]
        assert abs(strength - np.pi / 2) < 1e-6
assert abs(vvw(0.0, 1, 0.25) - 1) < 1e-12
assert abs(gross(0.0, 1, 0.25) - 1) < 1e-12
assert abs(lorentz(0.0, 1, 0.25) - 1 / (1 + 0.25**2)) < 1e-12


# ---- Maxima of the VVW response and absorption coefficient
def loss_peak(w0, g):
    return np.sqrt(w0**2 + g**2)


def kappa_peak(w0, g):
    root = np.sqrt(w0**2 + g**2)
    return np.sqrt(root**3 / (2 * w0 - root))


for g in (0.25, 1.0):
    found = minimize_scalar(lambda w: -vvw(w, 1, g).imag,
                            bounds=(0.3, 4), method="bounded",
                            options={"xatol": 1e-9})
    assert abs(found.x - loss_peak(1, g)) < 1e-5
    assert abs(-found.fun - loss_peak(1, g) / (2 * g)) < 1e-9
    found = minimize_scalar(lambda w: -w * vvw(w, 1, g).imag,
                            bounds=(0.3, 6), method="bounded",
                            options={"xatol": 1e-9})
    assert abs(found.x - kappa_peak(1, g)) < 1e-5
scan = np.geomspace(0.01, 100, 800)
assert np.any(np.diff(scan * vvw(scan, 1, 1.70).imag) < 0)
assert np.all(np.diff(scan * vvw(scan, 1, 1.76).imag) > 0)

# ---- Worked example
GHz = 2 * np.pi * 1e9
nu0, nug, T, mu, density = 20.0, 5.0, 300.0, 3.0e-30, 1.0e25
w0, g, kT = nu0 * GHz, nug * GHz, const.k * T
ratio = const.hbar * w0 / kT
alpha_s = 2 * mu**2 / (3 * const.hbar * w0) * np.tanh(ratio / 2)
alpha_debye = mu**2 / (3 * kT)
scale = density * alpha_s / (const.epsilon_0 * const.c)
scale_debye = density * alpha_debye / (const.epsilon_0 * const.c)

print("Random-collision simulation, w=0.7 w0, g=0.4 w0")
for rule, value, err, formula in sim_rows:
    print(f"  {rule}: Im ratio {value:.4f} +- {err:.4f}, "
          f"formula {formula:.4f}")
print(f"Resonance frequency: {nu0:.1f} GHz")
print(f"Collision rate/(2 pi): {nug:.1f} GHz")
print(f"Mean time between collisions: {1e12 / g:.2f} ps")
print(f"Temperature: {T:.0f} K")
print(f"Dipole matrix element: {mu:.2e} C m")
print(f"Number density: {density:.2e} m^-3")
print(f"hbar w0/(kT): {ratio:.5f}")
print(f"Static polarizability: {alpha_s:.4e} C^2 m^2/J")
print(f"mu^2/(3kT): {alpha_debye:.4e} C^2 m^2/J")
print(f"Relative difference: {1 - alpha_s / alpha_debye:.2e}")
print(f"N alpha_s/epsilon0: {density * alpha_s / const.epsilon_0:.3e}")
print(f"Static ratio, VVW: {vvw(0, w0, g).real:.4f}")
print(f"Static ratio, Lorentz: {lorentz(0, w0, g).real:.4f}")
print(f"Static ratio, Gross: {gross(0, w0, g).real:.4f}")
w_loss, w_kap = loss_peak(w0, g), kappa_peak(w0, g)
k_max = scale * w_kap * vvw(w_kap, w0, g).imag
print(f"VVW loss maximum at: {w_loss / GHz:.3f} GHz")
print(f"VVW maximum of Im ratio: {vvw(w_loss, w0, g).imag:.4f}")
print(f"VVW kappa maximum at: {w_kap / GHz:.3f} GHz")
print(f"VVW maximum kappa: {k_max:.4f} m^-1")
print(f"  the same: {k_max * 10 / np.log(10):.3f} dB/m")
print(f"VVW high-frequency plateau: {scale * g:.4f} m^-1")
print(f"kappa maximum lost above g/(2 pi): {np.sqrt(3) * nu0:.2f} GHz")
print("Im(alpha)/alpha_s: GHz, VVW, Lorentz, Gross, Debye")
table = []
for nu in (2.0, 20.0, 60.0, 200.0):
    w = nu * GHz
    vals = np.array([vvw(w, w0, g).imag, lorentz(w, w0, g).imag,
                     gross(w, w0, g).imag, debye(w, g).imag])
    scales = np.array([scale, scale, scale, scale_debye])
    table.append((nu, w * scales * vals))
    print(f"  {nu:5.0f} " + " ".join(f"{v:.6f}" for v in vals))
print("kappa in m^-1: GHz, VVW, Lorentz, Gross, Debye")
for nu, vals in table:
    print(f"  {nu:5.0f} " + " ".join(f"{v:.6f}" for v in vals))
print("all tests passed")
```

Printed output:

```
Random-collision simulation, w=0.7 w0, g=0.4 w0
  vvw: Im ratio 0.6061 +- 0.0017, formula 0.6059
  lorentz: Im ratio 0.7368 +- 0.0029, formula 0.7344
  gross: Im ratio 0.9753 +- 0.0023, formula 0.9761
Resonance frequency: 20.0 GHz
Collision rate/(2 pi): 5.0 GHz
Mean time between collisions: 31.83 ps
Temperature: 300 K
Dipole matrix element: 3.00e-30 C m
Number density: 1.00e+25 m^-3
hbar w0/(kT): 0.00320
Static polarizability: 7.2430e-40 C^2 m^2/J
mu^2/(3kT): 7.2430e-40 C^2 m^2/J
Relative difference: 8.53e-07
N alpha_s/epsilon0: 8.180e-04
Static ratio, VVW: 1.0000
Static ratio, Lorentz: 0.9412
Static ratio, Gross: 1.0000
VVW loss maximum at: 20.616 GHz
VVW maximum of Im ratio: 2.0616
VVW kappa maximum at: 21.260 GHz
VVW maximum kappa: 0.7399 m^-1
  the same: 3.213 dB/m
VVW high-frequency plateau: 0.0857 m^-1
kappa maximum lost above g/(2 pi): 34.64 GHz
Im(alpha)/alpha_s: GHz, VVW, Lorentz, Gross, Debye
      2 0.024150 0.045035 0.050885 0.344828
     20 2.030769 1.969231 2.000000 0.235294
     60 0.115654 0.022987 0.022642 0.082759
    200 0.025745 0.000509 0.000509 0.024984
kappa in m^-1: GHz, VVW, Lorentz, Gross, Debye
      2 0.000828 0.001544 0.001745 0.011824
     20 0.696334 0.675233 0.685783 0.080680
     60 0.118970 0.023646 0.023291 0.085132
    200 0.088279 0.001747 0.001745 0.085669
all tests passed
```
